**Bain path of a tungsten-like d-band model: symmetry fixes the slope, electrons fix the curvature**

The program computes the free energy $F$ per atom of a body-centred tetragonal crystal at fixed volume $V$, as a function of the logarithmic stretch $\eta$. It asserts that the lattice has 48 point operations at $c/a=1$ and $\sqrt2$ but 16 at $c/a=1.2$, and that $F'$ vanishes numerically at the two cubic points and not at $c/a=1.2$. The shear constant $C'=(C_{11}-C_{12})/2$ follows from $F''=3VC'$; for fcc it is compared with the value from a second, orthorhombic shear, and for both structures $F''$ is compared with an electronic response formula. With 4.2 d electrons the output gives $C'=110$ GPa for bcc and $-164$ GPa for fcc. The program also asserts that $C'$ of fcc takes both signs as the d count varies, with the repulsion reset at each count to keep bcc in equilibrium at the given volume, and that point ions in a uniform background give positive values for both lattices. The minimum along the path beyond fcc, at $c/a=1.79$, has a negative curvature under the orthorhombic shear in the output, so it is a saddle. Further lines show how the d count, spin-orbit coupling, smearing and mesh change the fcc value.

## Verification by program

```python
"""Constant-volume Bain path of a tungsten-like d-band metal.

Result under test: the free energy F per atom is stationary at bcc (c/a = 1)
and fcc (c/a = sqrt 2) by cubic symmetry, whereas the sign of the curvature
F'' = 3 V C' is decided by the electrons (C' = (C11 - C12)/2).
eta   : volume-conserving stretch diag(exp(-eta/2), exp(-eta/2), exp(eta))
gamma : volume-conserving shear along the two in-plane cubic axes of fcc
V     : volume per atom; lengths inside the model are in units of V**(1/3)
Model : five d orbitals, hoppings -6:4:-1 times r**-5, repulsion r**-10.
Energies are in eV, elastic constants in GPa.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, erfc

# Rough tungsten-like inputs
LATTICE_NM = 0.32
BAND_WIDTH = 10.0
N_D = 4.2
N_SP = 6.0 - N_D
KT = 0.2
ZETA = 0.3
MESH = 24
VOLUME = LATTICE_NM**3 / 2
GPA = const.e * 1e27 / 1e9 / VOLUME      # eV per atom -> GPa
ROOT2 = np.sqrt(2.0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def bct(ratio):
    """Primitive vectors (rows) of the tetragonal lattice, unit volume."""
    a = (2 / ratio) ** (1 / 3)
    c = ratio * a
    return 0.5 * np.array([[-a, a, c], [a, -a, c], [a, a, -c]])


def stretch(eta):
    return np.diag(np.exp([-eta / 2, -eta / 2, eta]))


def shear(gamma):
    ch, sh = np.cosh(gamma), np.sinh(gamma)
    return np.array([[ch, sh, 0], [sh, ch, 0], [0, 0, 1.0]])


# Real d orbitals as orthonormal symmetric traceless tensors
ORB = np.zeros((5, 3, 3))
for n, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    ORB[n, i, j] = ORB[n, j, i] = 1 / ROOT2
ORB[3] = np.diag([1, -1, 0]) / ROOT2
ORB[4] = np.diag([-1, -1, 2]) / np.sqrt(6)

ALL_LABELS = np.array([v for v in itertools.product(range(-4, 5), repeat=3)
                       if v != (0, 0, 0)])
HALF_LABELS = np.array([v for v in ALL_LABELS if tuple(v) > (0, 0, 0)])


def make_mesh(n):
    """Gamma-centred mesh, reduced by k -> -k; returns cosines and weights."""
    m = np.array(list(itertools.product(range(n), repeat=3)))
    place = np.array([n * n, n, 1])
    index, partner = m @ place, ((-m) % n) @ place
    keep = index <= partner
    weight = np.where(index == partner, 1.0, 2.0)[keep] / n**3
    return np.cos(2 * np.pi * (m[keep] @ HALF_LABELS.T) / n), weight


def cutoff(r):
    t = np.clip((r - 2.2) / 0.8, 0, 1)
    return 1 - t**3 * (10 - 15 * t + 6 * t**2)


def bloch(cell, cosines):
    """d-band matrices H(k) for unit hopping scale."""
    vec = HALF_LABELS @ cell
    r = np.linalg.norm(vec, axis=1)
    u = vec / r[:, None]
    tu = np.einsum("nab,rb->rna", ORB, u)
    s = np.einsum("rna,ra->rn", tu, u)
    ss = s[:, :, None] * s[:, None, :]
    p_sigma = 1.5 * ss
    p_pi = 2 * (tu @ tu.transpose(0, 2, 1) - ss)
    p_delta = np.eye(5) - p_sigma - p_pi
    hop = (-6 * p_sigma + 4 * p_pi - p_delta)
    hop *= (cutoff(r) / r**5)[:, None, None]
    return (cosines @ (2 * hop).reshape(len(r), 25)).reshape(-1, 5, 5)


def repulsion_sum(cell):
    r = np.linalg.norm(HALF_LABELS @ cell, axis=1)
    return np.sum(cutoff(r) ** 2 / r**10)


def fermi_level(e, w, count, kt, g):
    return brentq(lambda mu: g * np.sum(w @ expit((mu - e) / kt)) - count,
                  e.min() - 5, e.max() + 5, xtol=1e-12)


COS, WEIGHT = make_mesh(MESH)
BCC, FCC = bct(1.0), bct(ROOT2)
raw = np.linalg.eigvalsh(bloch(BCC, COS))
SCALE = BAND_WIDTH / (raw.max() - raw.min())
E_BCC = SCALE * raw


def band_energy(e, w, count, kt=KT):
    mu = fermi_level(e, w, count, kt, 2)
    return 2 * np.sum(w @ (expit((mu - e) / kt) * e))


def repulsion_strength(count):
    """Repulsion that puts bcc in equilibrium at the given volume."""
    return -0.5 * band_energy(E_BCC, WEIGHT, count) / repulsion_sum(BCC)


B_REP = repulsion_strength(N_D)


def free_energy(cell):
    e = SCALE * np.linalg.eigvalsh(bloch(cell, COS))
    mu = fermi_level(e, WEIGHT, N_D, KT, 2)
    grand = -2 * KT * np.sum(WEIGHT @ np.logaddexp(0, (mu - e) / KT))
    return grand + mu * N_D + B_REP * repulsion_sum(cell)


def derivatives(fun, h=1e-3):
    """First and second derivative at zero, fourth-order differences."""
    m2, m1, z, p1, p2 = [fun(k * h) for k in (-2, -1, 0, 1, 2)]
    return ((8 * (p1 - m1) - (p2 - m2)) / (12 * h),
            (16 * (p1 + m1) - (p2 + m2) - 30 * z) / (12 * h * h))


def spin_orbit(zeta):
    eps = np.zeros((3, 3, 3))
    for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
        eps[i, j, k], eps[i, k, j] = 1, -1
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
    total = np.zeros((10, 10), complex)
    for a in range(3):
        ell = -1j * eps[a]
        big = np.array([[np.trace(p @ (ell @ q - q @ ell)) for q in ORB]
                        for p in ORB])
        total += zeta * np.kron(big, pauli[a] / 2)
    return total


def response_data(cell, cosines, w, zeta=0.0, h=1e-3):
    """Levels and matrix elements of H' and H'' for the stretch eta."""
    minus, zero, plus = [SCALE * bloch(cell @ stretch(x), cosines)
                         for x in (-h, 0, h)]
    first, second = (plus - minus) / (2 * h), (plus - 2 * zero + minus) / h**2
    g = 2
    if zeta:
        g = 1
        zero, first, second = [
            np.einsum("kij,ab->kiajb", x, np.eye(2)).reshape(-1, 10, 10)
            for x in (zero, first, second)]
        zero = zero + spin_orbit(zeta)
    e, u = np.linalg.eigh(zero)
    ud = u.conj().transpose(0, 2, 1)
    diag2 = np.einsum("knn->kn", ud @ second @ u).real
    return e, np.abs(ud @ first @ u) ** 2, diag2, w, g


def curvature_parts(data, count, kt=KT):
    """Fixed-density-matrix part and electronic-response part of F''."""
    e, first2, diag2, w, g = data
    f = expit((fermi_level(e, w, count, kt, g) - e) / kt)
    de = e[:, :, None] - e[:, None, :]
    df = f[:, :, None] - f[:, None, :]
    near = np.abs(de) < 1e-6
    slope = (-f * (1 - f) / kt)[:, :, None]
    ratio = np.where(near, slope, df / np.where(near, 1.0, de))
    return (g * np.sum(w @ (f * diag2)),
            g * np.sum(w * np.sum(ratio * first2, axis=(1, 2))))


def shear_constant(data, cell, count, kt=KT, strength=None):
    strength = repulsion_strength(count) if strength is None else strength
    rep = derivatives(lambda x: repulsion_sum(cell @ stretch(x)))[1]
    return (strength * rep + sum(curvature_parts(data, count, kt))) * GPA / 3


def point_ion_energy(cell, alpha=np.sqrt(np.pi)):
    """Ewald energy of unit charges in a uniform background, unit volume."""
    r = np.linalg.norm(ALL_LABELS @ cell, axis=1)
    g2 = np.sum((ALL_LABELS @ (2 * np.pi * np.linalg.inv(cell).T)) ** 2, axis=1)
    return 0.5 * (np.sum(erfc(alpha * r) / r)
                  + 4 * np.pi * np.sum(np.exp(-g2 / (4 * alpha**2)) / g2)
                  - 2 * alpha / np.sqrt(np.pi) - np.pi / alpha**2)


# Symmetry operations found by enumeration, and group average of the strain
INTEGER = np.array(list(itertools.product((-1, 0, 1), repeat=9))).reshape(-1, 3, 3)
D = np.diag([-0.5, -0.5, 1.0])


def symmetry(cell):
    metric = cell @ cell.T
    error = np.abs(INTEGER @ metric @ INTEGER.transpose(0, 2, 1) - metric)
    ops = INTEGER[error.max(axis=(1, 2)) < 1e-9]
    rot = np.linalg.inv(cell) @ ops @ cell
    return len(ops), np.mean(rot @ D @ rot.transpose(0, 2, 1), axis=0)


show("Input bcc lattice constant", LATTICE_NM, "nm", 2)
show("Volume per atom", VOLUME, "nm^3", 5)
show("Input d-band width", BAND_WIDTH, "eV", 1)
show("Input d electrons per atom", N_D, "", 1)
show("Input smearing kT", KT, "eV", 2)
groups = {}
for name, ratio in (("c/a = 1", 1.0), ("c/a = 1.2", 1.2), ("c/a = sqrt 2", ROOT2)):
    groups[name] = symmetry(bct(ratio))
    print(f"Point operations at {name}: {groups[name][0]}")

slope_bcc, curve_bcc = derivatives(lambda x: free_energy(BCC @ stretch(x)))
slope_fcc, curve_fcc = derivatives(lambda x: free_energy(FCC @ stretch(x)))
slope_mid, _ = derivatives(lambda x: free_energy(bct(1.2) @ stretch(x)))
_, curve_shear = derivatives(lambda x: free_energy(FCC @ shear(x)))
print(f"dF/deta at bcc: {slope_bcc:.1e} eV")
print(f"dF/deta at fcc: {slope_fcc:.1e} eV")
show("dF/deta at c/a = 1.2", slope_mid, "eV", 3)
gamma_levels = [SCALE * np.linalg.eigvalsh(bloch(FCC @ stretch(x), COS[:1]))[0]
                for x in (0, 1e-4)]
level_slope = np.max(np.abs(gamma_levels[1] - gamma_levels[0])) / 1e-4
show("Largest single-level slope at Gamma, fcc", level_slope, "eV", 2)

c_bcc, c_fcc = curve_bcc * GPA / 3, curve_fcc * GPA / 3
c_fcc_shear = curve_shear * GPA / 4
show("F'' at bcc", curve_bcc, "eV", 2)
show("F'' at fcc", curve_fcc, "eV", 2)
show("C' of bcc", c_bcc, "GPa", 1)
show("C' of fcc, tetragonal stretch", c_fcc, "GPa", 1)
show("C' of fcc, orthorhombic shear", c_fcc_shear, "GPa", 1)

data = {"bcc": response_data(BCC, COS, WEIGHT), "fcc": response_data(FCC, COS, WEIGHT)}
formula = {}
for name, cell in (("bcc", BCC), ("fcc", FCC)):
    rep = B_REP * derivatives(lambda x: repulsion_sum(cell @ stretch(x)))[1]
    rigid, response = curvature_parts(data[name], N_D)
    formula[name] = rep + rigid + response
    print(f"C' parts {name}, repulsion / fixed density / response: "
          f"{rep*GPA/3:.1f} / {rigid*GPA/3:.1f} / {response*GPA/3:.1f} GPa")

e_band_fcc = band_energy(data["fcc"][0], WEIGHT, N_D)
pressure = (5 * e_band_fcc + 10 * B_REP * repulsion_sum(FCC)) / 3 * GPA
show("Pressure of fcc at the bcc volume", pressure, "GPa", 1)

ratios = [0.9, 1.0, 1.1, 1.2, 1.3, ROOT2, 1.5, 1.6, 1.8, 2.0]
path = np.array([free_energy(bct(x)) for x in ratios])
path -= path[1]
for x, f in zip(ratios, path):
    show(f"F - F(bcc) at c/a = {x:.3f}", f, "eV/atom")
best = minimize_scalar(lambda x: free_energy(bct(x)), bounds=(1.45, 2.2),
                       method="bounded", options={"xatol": 1e-4})
EXTRA = bct(best.x)
extra_energy = best.fun - free_energy(BCC)
_, extra_stretch = derivatives(lambda x: free_energy(EXTRA @ stretch(x)))
_, extra_shear = derivatives(lambda x: free_energy(EXTRA @ shear(x)))
show("c/a of the minimum beyond fcc", best.x, "", 3)
show("F - F(bcc) there", extra_energy, "eV/atom")
show("F'' there along the path", extra_stretch, "eV", 2)
show("d2F/dgamma2 there", extra_shear, "eV", 2)

scan = []
for count in range(2, 10):
    pair = [shear_constant(data[s], c, count) for s, c in (("bcc", BCC), ("fcc", FCC))]
    scan.append(pair)
    print(f"C' for {count} d electrons, bcc / fcc: {pair[0]:.1f} / {pair[1]:.1f} GPa")
scan = np.array(scan)

# Sizes of effects outside the main calculation
for count in (N_D - 0.3, N_D + 0.3):
    show(f"C' of fcc with {count:.1f} d electrons",
         shear_constant(data["fcc"], FCC, count), "GPa", 1)
soc_levels = np.linalg.eigvalsh(spin_orbit(ZETA))
c_soc = shear_constant(response_data(FCC, COS, WEIGHT, ZETA), FCC, N_D,
                       strength=B_REP)
show(f"C' of fcc with spin-orbit constant {ZETA} eV", c_soc, "GPa", 1)
fine = response_data(FCC, *make_mesh(36))
c_fine = shear_constant(fine, FCC, N_D, strength=B_REP)
c_cold = shear_constant(fine, FCC, N_D, kt=KT / 2, strength=B_REP)
show("C' of fcc, mesh 36 instead of 24", c_fine, "GPa", 1)
show("C' of fcc, mesh 36 and half the smearing", c_cold, "GPa", 1)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9 / VOLUME ** (1 / 3)
ion = [N_SP**2 * coulomb * GPA / 3
       * derivatives(lambda x: point_ion_energy(c @ stretch(x)), 5e-3)[1]
       for c in (BCC, FCC)]
print(f"Point-ion C' for charge {N_SP:.1f}, bcc / fcc: {ion[0]:.2f} / {ion[1]:.2f} GPa")

# Symmetry: the strain averages to zero only in the two cubic lattices
assert [groups[k][0] for k in groups] == [48, 16, 48]
assert np.allclose(groups["c/a = 1"][1], 0, atol=1e-9)
assert np.allclose(groups["c/a = sqrt 2"][1], 0, atol=1e-9)
assert np.allclose(groups["c/a = 1.2"][1], D, atol=1e-9)
# Stationarity of the computed free energy, with a general point as contrast
assert abs(slope_bcc) < 1e-5 and abs(slope_fcc) < 1e-5
assert abs(slope_mid) > 0.1 and level_slope > 0.1
# One shear constant from two strains, and from the response formula
assert abs(c_fcc - c_fcc_shear) < 2e-3 * abs(c_fcc) + 0.05
assert abs(formula["bcc"] - curve_bcc) < 2e-3 * abs(curve_bcc) + 0.01
assert abs(formula["fcc"] - curve_fcc) < 2e-3 * abs(curve_fcc) + 0.01
# Stability is not set by symmetry
assert c_bcc > 0 > c_fcc
assert scan[:, 1].min() < 0 < scan[:, 1].max()
assert min(ion) > 0
assert np.all(np.diff(path[1:6]) > 0)
assert extra_energy < path[5] and extra_stretch > 0 and best.x < 2.19
# Numerical and auxiliary checks; 10 percent covers the finite k mesh
assert abs(c_fine - c_fcc) < 0.1 * abs(c_fcc)
assert c_soc < 0 and c_cold < 0
assert np.allclose(soc_levels, [-1.5 * ZETA] * 4 + [ZETA] * 6)
assert abs(point_ion_energy(FCC) - point_ion_energy(FCC, 2.0)) < 1e-8
print("all tests passed")
```

It prints:

```
Input bcc lattice constant: 0.32 nm
Volume per atom: 0.01638 nm^3
Input d-band width: 10.0 eV
Input d electrons per atom: 4.2
Input smearing kT: 0.20 eV
Point operations at c/a = 1: 48
Point operations at c/a = 1.2: 16
Point operations at c/a = sqrt 2: 48
dF/deta at bcc: -6.7e-10 eV
dF/deta at fcc: 4.8e-09 eV
dF/deta at c/a = 1.2: 3.080 eV
Largest single-level slope at Gamma, fcc: 14.94 eV
F'' at bcc: 33.82 eV
F'' at fcc: -50.44 eV
C' of bcc: 110.2 GPa
C' of fcc, tetragonal stretch: -164.4 GPa
C' of fcc, orthorhombic shear: -164.4 GPa
C' parts bcc, repulsion / fixed density / response: -13.7 / 253.5 / -129.6 GPa
C' parts fcc, repulsion / fixed density / response: 97.1 / 137.7 / -399.2 GPa
Pressure of fcc at the bcc volume: 6.2 GPa
F - F(bcc) at c/a = 0.900: 0.0815 eV/atom
F - F(bcc) at c/a = 1.000: 0.0000 eV/atom
F - F(bcc) at c/a = 1.100: 0.0651 eV/atom
F - F(bcc) at c/a = 1.200: 0.2166 eV/atom
F - F(bcc) at c/a = 1.300: 0.3762 eV/atom
F - F(bcc) at c/a = 1.414: 0.4532 eV/atom
F - F(bcc) at c/a = 1.500: 0.4191 eV/atom
F - F(bcc) at c/a = 1.600: 0.3392 eV/atom
F - F(bcc) at c/a = 1.800: 0.2534 eV/atom
F - F(bcc) at c/a = 2.000: 0.4026 eV/atom
c/a of the minimum beyond fcc: 1.789
F - F(bcc) there: 0.2530 eV/atom
F'' there along the path: 42.83 eV
d2F/dgamma2 there: -57.57 eV
C' for 2 d electrons, bcc / fcc: -66.6 / 62.0 GPa
C' for 3 d electrons, bcc / fcc: -0.5 / -9.0 GPa
C' for 4 d electrons, bcc / fcc: 86.7 / -177.2 GPa
C' for 5 d electrons, bcc / fcc: 106.9 / -28.0 GPa
C' for 6 d electrons, bcc / fcc: -47.0 / 34.6 GPa
C' for 7 d electrons, bcc / fcc: -169.5 / 51.6 GPa
C' for 8 d electrons, bcc / fcc: -114.6 / 50.0 GPa
C' for 9 d electrons, bcc / fcc: 7.6 / -19.2 GPa
C' of fcc with 3.9 d electrons: -175.8 GPa
C' of fcc with 4.5 d electrons: -117.4 GPa
C' of fcc with spin-orbit constant 0.3 eV: -147.9 GPa
C' of fcc, mesh 36 instead of 24: -164.5 GPa
C' of fcc, mesh 36 and half the smearing: -202.3 GPa
Point-ion C' for charge 1.8, bcc / fcc: 7.09 / 5.99 GPa
all tests passed
```
